\section*{How many electrons screen a head-to-head ScAlN domain wall?}

\section*{Question}

A ScAlN film contains two thick domains that meet at a flat wall normal to the polar axis. Far from the wall each domain has a polarization of magnitude $P=1\ \mathrm{C/m^2}$, and both polarizations point towards the wall. How many electrons per unit area are needed to screen the wall fully? How does this number change with the polarization, the tilt of the wall, a residual field and the temperature, and how closely are the electrons held to the wall?

\section*{Answer in brief}

The density is $n=2P/e\approx1.25\times10^{15}\ \mathrm{cm^{-2}}$. It is linear in $P$ and follows from Gauss's law, without a model of the wall's interior. It counts net compensating electrons, whether they are mobile or bound in wall states.

\section*{What the polarization means}

The polarization $P$ is that of one domain at zero field, measured from the nonpolar layered structure in which cations and anions share a plane. Reversing a domain takes its polarization from $+P$ to $-P$, a change of $2P$.

The word ``switchable'' can refer to either quantity. Here $1\ \mathrm{C/m^2}$, or $100\ \mathrm{\mu C/cm^2}$, is the value $P$ of each domain. If it were the whole change on reversal, each domain would have $0.5\ \mathrm{C/m^2}$, and the answer would be halved to $6.24\times10^{14}\ \mathrm{cm^{-2}}$.

\section*{The count from Gauss's law}

Let $z$ run from left to right along the polar axis, with the wall at $z=0$. The left domain has polarization $+P$ and the right one $-P$. The bound charge density is minus the divergence of the polarization, so the bound charge per area of wall is
\begin{equation}
\sigma_b=-\int\frac{dP_z}{dz}\,dz=P_L-P_R=P-(-P)=2P .
\end{equation}
It is positive and attracts electrons. At a tail-to-tail wall both polarizations change sign, the bound charge is $-2P$, and holes are needed instead.

The electron count follows from the displacement $D=\epsilon_0F+P_{\rm tot}$, where $F$ is the electric field along $z$ and $P_{\rm tot}$ includes the response to that field. Gauss's law reads $dD/dz=\rho_{\rm free}$. If electrons are the sole free charge, integration across the wall gives
\begin{equation}
D_R-D_L=-en .
\end{equation}
Full screening means that the field vanishes deep in both domains. There $D$ equals the zero-field polarization, so $D_R=-P$ and $D_L=+P$. Hence
\begin{equation}
-2P=-en,\qquad n=\frac{2P}{e}.
\label{eq:count}
\end{equation}
With the numbers inserted,
\begin{equation}
n=\frac{2\ \mathrm{C/m^2}}{1.602\times10^{-19}\ \mathrm{C}}
=1.248\times10^{19}\ \mathrm{m^{-2}}
=1.248\times10^{15}\ \mathrm{cm^{-2}},
\end{equation}
or $0.0350$ electrons per square bohr. Only the two far ends enter. The width of the wall and the dielectric response inside it affect where the charge sits, but not its total.

\section*{The same count from planes of ions}

A simple ionic picture shows what the polarization difference stands for, and when the count changes. Take neutral layers a distance $s=0.25$ nm apart. Each holds a cation plane of charge density $+q$ and an anion plane of density $-q$. The nominal ionic charge is $3e$ per cell. For a rough in-plane lattice constant $a=0.325$ nm the cell area is $A=\sqrt3a^2/2=0.0915\ \mathrm{nm^2}$, and $q=3e/A$.

Now move the cations towards the wall by $\delta$. The dipole moment per volume is $P=q\delta/s$, so $P=1\ \mathrm{C/m^2}$ requires
\begin{equation}
\delta=\frac{Ps}{q}=\frac{PsA}{3e}=0.048\ \mathrm{nm}.
\end{equation}
In the left domain each cation plane lies to the right of its anion plane. Between the two the field is $-q/\epsilon_0$, and outside the pair it is zero. Its average over one spacing is
\begin{equation}
-\frac{q}{\epsilon_0}\frac{\delta}{s}=-\frac{P}{\epsilon_0}.
\end{equation}
In the right domain the average is $+P/\epsilon_0$. Free sheets at the wall and at the outer electrodes must cancel both averages, so their own field is $+P/\epsilon_0$ on the left and $-P/\epsilon_0$ on the right. The jump of this field at the wall fixes the wall sheet:
\begin{equation}
\frac{\sigma_{\rm free}}{\epsilon_0}=-\frac{P}{\epsilon_0}-\frac{P}{\epsilon_0},
\qquad \sigma_{\rm free}=-2P .
\end{equation}
This is the electron charge of Eq.~(\ref{eq:count}).

The derivation assumes that the wall is built from whole neutral layers. A wall with extra or missing ions carries a further fixed charge $\sigma_x$ per area, and neutrality then requires
\begin{equation}
en=2P+\sigma_x .
\label{eq:fixed}
\end{equation}
One positive elementary charge per wall cell adds $1/A=1.09\times10^{15}\ \mathrm{cm^{-2}}$ and raises the electron density to $2.34\times10^{15}\ \mathrm{cm^{-2}}$. One negative charge per cell lowers it to $0.16\times10^{15}\ \mathrm{cm^{-2}}$. The stoichiometry of the wall can therefore matter as much as the polarization. Without such charge there are $nA=1.14$ compensating electrons per wall cell, a density on the atomic scale.

\section*{Incomplete screening}

Suppose that a field of magnitude $F_d$ remains in each domain and points away from the wall. It opposes the polarization on both sides. With a linear response of permittivity $\epsilon$ far from the wall,
\begin{align}
D_R&=-P+\epsilon F_d, & D_L&=P-\epsilon F_d .
\end{align}
Subtraction gives $D_R-D_L=-2P+2\epsilon F_d$, and therefore
\begin{equation}
n=\frac{2P-2\epsilon F_d}{e}.
\label{eq:residual}
\end{equation}
With no electrons at all, the field would be $P/\epsilon$. For a rough relative permittivity of 15, $\epsilon=1.33\times10^{-10}$ F/m and $P/\epsilon=75$ MV/cm. This is 19 times a rough coercive field of 4 MV/cm. A linear permittivity is doubtful at such a field, but the comparison indicates that thick domains beside a bare wall could not keep their polarization.

The coercive field also sets the least screening with which both domains keep their polarization. At $F_d=4$ MV/cm the missing density is
\begin{equation}
\frac{2\epsilon F_d}{e}
=\frac{2(1.33\times10^{-10})(4\times10^8)}{1.602\times10^{-19}}\ \mathrm{m^{-2}}
=6.6\times10^{13}\ \mathrm{cm^{-2}},
\end{equation}
which is 5.3\% of $2P/e$. In this model, a wall whose domains are held below that field outside the electron layer is at least about 95\% compensated.

\section*{Tilted walls}

If the wall normal $\hat{\mathbf n}$ makes an angle $\theta$ with the polar axis, the bound charge per true wall area is
\begin{equation}
(\mathbf P_L-\mathbf P_R)\cdot\hat{\mathbf n}=2P\cos\theta .
\end{equation}
For zero far fields the electron density is $2P\cos\theta/e$. At $60^\circ$ it is $6.24\times10^{14}\ \mathrm{cm^{-2}}$, and at $90^\circ$ it vanishes.

The area projected along the polar axis is smaller than the true area by the factor $\cos\theta$. Dividing the same charge by the projected area restores $2P/e$. A wall folded into inclined facets thus dilutes the charge along its surface, but it needs the same number of electrons per area of film.

\section*{How closely the electrons are held}

The total needs no band structure, but the thickness of the electron layer does. For an estimate, take a parabolic conduction band of mass $m=0.4\,m_e$, a rough value, at zero temperature. Let $eu(z)$ be the height of the Fermi level above the local band edge. The local Fermi wave number is $k=\sqrt{2meu}/\hbar$, and filling both spin states gives
\begin{equation}
n_3=\frac{k^3}{3\pi^2}=Cu^{3/2},\qquad
C=\frac{(2me)^{3/2}}{3\pi^2\hbar^3}=1.149\ \mathrm{nm^{-3}\,V^{-3/2}} .
\end{equation}
This is the Thomas--Fermi approximation. It leaves out quantum confinement, exchange and correlation.

The Fermi level is constant in equilibrium, so $u$ differs from the electrostatic potential by a constant. Away from an infinitely thin wall, Poisson's equation is
\begin{equation}
\epsilon u''=eCu^{3/2}.
\end{equation}
Multiply by $u'$ and integrate:
\begin{equation}
\frac{\epsilon}{2}(u')^2=\frac25eCu^{5/2}+K .
\end{equation}
In a thick, fully screened domain whose band edge tends to the Fermi level, $u$ and $u'$ both tend to zero, so $K=0$. At the wall the field jumps by $2P/\epsilon$. By symmetry half of the jump lies on each side, and $u'(0^+)=-P/\epsilon$. The first integral at the wall then gives
\begin{equation}
\frac{P^2}{2\epsilon}=\frac25eCu_0^{5/2},\qquad
u_0=\left(\frac{5P^2}{4\epsilon eC}\right)^{2/5}.
\end{equation}
In units of $e$, nm and V, $P=6.24$ and $\epsilon=0.829$. Hence
\begin{equation}
u_0=\left(\frac{5\times6.24^2}{4\times0.829\times1.149}\right)^{2/5}\mathrm V
=4.8\ \mathrm V .
\end{equation}

For $z>0$ the potential falls, so the negative root applies:
\begin{equation}
u'=-\kappa u^{5/4},\qquad \kappa=\sqrt{\frac{4eC}{5\epsilon}} .
\end{equation}
Separating the variables and integrating from the wall gives
\begin{equation}
4u^{-1/4}=4u_0^{-1/4}+\kappa z .
\end{equation}
Solving for $u$, and using symmetry for the other side,
\begin{equation}
u=u_0\left(1+\frac{|z|}{L}\right)^{-4},\qquad
L=\frac{4}{\kappa u_0^{1/4}}=\frac{4\epsilon u_0}{P}.
\end{equation}
The last form uses $\kappa u_0^{5/4}=P/\epsilon$. Here $L=2.56$ nm.

The electron density falls as $(1+|z|/L)^{-6}$. The fraction within a distance $d_h$ on either side is $1-(1+d_h/L)^{-5}$. Setting it to one half yields
\begin{equation}
d_h=L(2^{1/5}-1)=0.38\ \mathrm{nm}.
\end{equation}
In this model, half of the electrons lie within about one and a half layer spacings of the wall.

Since $C\propto m^{3/2}$, the scalings in this model are
\begin{equation}
u_0\propto P^{4/5}\epsilon^{-2/5}m^{-3/5},\qquad
d_h\propto P^{-1/5}\epsilon^{3/5}m^{-3/5}.
\end{equation}
Doubling $P$ doubles the number of electrons but shrinks the layer by just 13\%, with $\epsilon$ and $m$ held fixed.

A finite wall width changes the profile but not the total. Let the zero-field polarization be $-P\tanh(z/w)$ with $w=1$ nm. A finite-difference solution of Poisson's equation, with this bound charge and the same electron model, lowers the peak Fermi energy from 4.8 to 2.5 eV. The total stays at $1.248\times10^{15}\ \mathrm{cm^{-2}}$, as Gauss's law requires.

\section*{Where the profile model fails}

For the thin wall, the peak Fermi energy is 96\% of a rough 5 eV gap, and half of the electrons lie in a slab only about three layer spacings thick. A parabolic band is not reliable there. Quantum confinement alone changes little: a self-consistent Schr\"odinger--Poisson solution with the same mass and permittivity, for the film with blocking contacts treated below, fills seven subbands and gives $d_h=0.37$ nm. The fixed polarization with a linear permittivity is the weaker assumption. The field at the wall is again 75 MV/cm, it opposes the polarization, and it stays above the 4 MV/cm coercive field out to about 2 nm on each side. A real wall would lower its polarization there and widen. A cubic double-well law for $P$ against field, with the same permittivity far from the wall, a background relative permittivity between 1 and 5 and no gradient energy, caps the field at 15 to 22 MV/cm and gives $u_0$ of 2.9 to 3.3 V and $d_h$ of 0.64 to 0.53 nm, with the total unchanged. With a relative permittivity of 5 instead of 15, the scalings above give $u_0=7.5$ eV and $d_h=0.20$ nm. Putting all the electrons into a single two-dimensional subband would be no better: its Fermi energy would be $\pi\hbar^2n/m=7.5$ eV, more than the gap. The values of $u_0$ and $d_h$ are therefore size estimates. They suggest that the screening charge of a thin wall is part of the wall's own electronic structure, so its mobility should not be inferred from that of a dilute electron gas.

The electrons also need a source. In the bare field of 75 MV/cm, or 7.5 V/nm, the bands shift by the gap energy over $5/7.5=0.7$ nm. Tunnelling from the valence band could thus begin to supply a bare wall. As the wall fills, however, the field in the domains falls. At 4 MV/cm the same shift takes $5/0.4=12.5$ nm, which is too far for direct tunnelling to matter. A rough two-band estimate with a tunnelling mass of $0.2$ to $0.4\,m_e$ is still fast at 10 MV/cm, where Eq.~(\ref{eq:residual}) gives 87\% of $2P/e$. The last tenth or so of the charge needs another source, such as donors or the contacts. Tunnelling also leaves holes that must be removed to the contacts or held elsewhere. The equilibrium model says nothing about the rate.

\section*{A film with blocking contacts}

A finite film shows how nearly full screening can be reached. Let each domain be $d=20$ nm thick, and let the conduction-band edge at each contact lie 2 eV above the common Fermi level. Then $u=-V_b$ at the contacts, with $V_b=2$ V. Near them there are no electrons in this model, and the field has a constant magnitude $F_d$.

In the electron layer the integration constant is now $K=\epsilon F_d^2/2$, because the field equals $F_d$ where $u=0$. The field magnitude at a given $u>0$ is
\begin{equation}
F(u)=\sqrt{F_d^2+\frac{4eC}{5\epsilon}u^{5/2}} .
\end{equation}
The peak value $u_w$ follows from $F(u_w)=P/\epsilon$. Adding the widths of the empty region and the electron layer gives
\begin{equation}
d=\frac{V_b}{F_d}+\int_0^{u_w}\frac{du}{F(u)} .
\label{eq:film}
\end{equation}
Numerical quadrature and root finding give $F_d=1.28$ MV/cm. Equation~(\ref{eq:residual}) then yields $n=1.227\times10^{15}\ \mathrm{cm^{-2}}$, which is 1.7\% below full screening.

The simpler estimate $V_b/d=1.0$ MV/cm is too low because the electron layer takes up part of the thickness. For thick domains it becomes accurate. As $F_d$ falls, the integral in Eq.~(\ref{eq:film}) grows no faster than $F_d^{-1/5}$, as the substitution $u\propto F_d^{4/5}v$ shows, whereas the first term grows as $F_d^{-1}$. The missing density therefore tends to $2\epsilon V_b/(ed)$ and vanishes as $1/d$.

\section*{The estimate beside a real film}

The parameters are rough values for ScAlN with about 30\% scandium, for which a polarization near $1\ \mathrm{C/m^2}$ and a coercive field of a few MV/cm are typical. The result is about a hundred times the density of a common AlGaN/GaN transistor channel, which is roughly $10^{13}\ \mathrm{cm^{-2}}$. One assumption open to doubt in a real film is that electrons alone compensate a wall of neutral layers. By Eq.~(\ref{eq:fixed}), a fixed charge of $\pm0.1e$ per wall cell moves the count by $\pm1.1\times10^{14}\ \mathrm{cm^{-2}}$, or 9\%.

An uncertainty of $0.1\ \mathrm{C/m^2}$ in $P$ has a similar effect, $2\,\delta P/e=1.2\times10^{14}\ \mathrm{cm^{-2}}$, or 10\%. Temperature matters far less. For a rough pyroelectric coefficient of magnitude $10^{-5}\ \mathrm{C/(m^2\,K)}$, a rise of 100 K changes $P$ by $0.001\ \mathrm{C/m^2}$ and the density by $1.2\times10^{12}\ \mathrm{cm^{-2}}$, or 0.1\%. The thermal energy at 300 K, 0.026 eV, is 0.5\% of the thin-wall Fermi energy, so the electrons close to the wall are strongly degenerate.

For a film known no better than this, $1.2\times10^{15}\ \mathrm{cm^{-2}}$ is as precise a figure as the estimate supports. The third digit in $1.25\times10^{15}\ \mathrm{cm^{-2}}$ belongs to the stated value of $P$, not to knowledge of a particular wall.
